# Classical thermal elongation of a Morse bond at 300 K

## Problem

A chemical bond is modelled by the Morse energy

$$V(x)=D\left(1-e^{-ax}\right)^2,$$

where $x$ is the elongation measured from the energy minimum, $D=2$ eV is the depth and $a=15\ \mathrm{nm^{-1}}$ is the inverse width. The atoms move classically along the bond, in equilibrium at $T=300$ K.

(a) Expand $V$ about its minimum and find the stiffness $K$. Which term makes the well asymmetric?

(b) Find the thermal mean elongation $\langle x\rangle$ to leading order in $k_BT/D$, and evaluate it.

(c) Find the next term in $k_BT/D$. Does it matter at 300 K? At 900 K?

(d) Set the model beside a Ge–Te bond in a phase-change memory alloy. What does a free rotation of the pair add?

The average is taken with the Boltzmann weight $e^{-V/k_BT}$ over an intact bond, so $x$ has an outer limit. Part (b) shows why a limit is needed and why its choice is harmless here.

## Hints

1. For (a), expand $1-e^{-ax}$ to third order before squaring.
2. For (b), avoid integrating $x$ itself. The integral of $V'e^{-V/k_BT}$ can be done at once. What does it say about the mean force?
3. Insert the expansion of $V'$ into that statement. It ties $\langle x\rangle$ to $\langle x^2\rangle$, which equipartition supplies.
4. For (c), use $y=1-e^{-ax}$ as the variable. The Boltzmann factor becomes a Gaussian.
5. For (d), a pair free to rotate has more room at larger separation: the weight gains a factor $r^2$.

## Solution

### (a) The shape of the well

The exponential series gives

$$1-e^{-ax}=ax-\frac{a^2x^2}{2}+\frac{a^3x^3}{6}-\dots$$

In the square, the $x^2$ term is $a^2x^2$. The $x^3$ term is twice the product of the first two terms, $-a^3x^3$. The $x^4$ term collects the square of the second term and twice the product of the first and third, $\frac14+\frac13=\frac7{12}$. Hence

$$V=Da^2x^2-Da^3x^3+\frac{7}{12}Da^4x^4-\dots$$

Matching the first term to $\frac12Kx^2$ gives $K=2Da^2$, and then

$$V=\frac12Kx^2-\frac12Kax^3+\frac{7}{24}Ka^2x^4-\dots$$

For the given bond,

$$K=2\times2\times15^2=900\ \mathrm{eV/nm^2}=144\ \mathrm{N/m}.$$

The cubic term is the leading asymmetry. It lowers the energy for $x>0$ and raises it for $x<0$, so stretching costs less than an equal compression. Elongations therefore carry more weight than compressions, and the mean is positive. The most probable elongation remains $x=0$, because the weight $e^{-V/k_BT}$ peaks where $V$ is smallest.

### (b) The leading elongation

Let $x_1$ and $x_2$ be the inner and outer limits of the average. Since $V'e^{-V/k_BT}$ is $-k_BT$ times the derivative of $e^{-V/k_BT}$,

$$\int_{x_1}^{x_2}V'e^{-V/k_BT}\,dx=k_BT\left[e^{-V(x_1)/k_BT}-e^{-V(x_2)/k_BT}\right].$$

At the inner limit the repulsive wall makes the exponential negligible. At the outer limit $V$ is close to $D$. With $k_BT=0.025852$ eV, the exponential there is about

$$e^{-D/k_BT}=2.5\times10^{-34}.$$

Both ends can be dropped, so the mean force vanishes: $\langle V'\rangle=0$.

The outer limit cannot be omitted altogether. Far out the weight does not fall to zero but levels off at $e^{-D/k_BT}$, and an integral over unlimited $x$ diverges. Physically, a pair with infinite room eventually dissociates. At 300 K the plateau is so low that this has no bearing on the intact bond: numerical averages with outer limits of 0.3 nm and 1 nm agree to all the digits printed.

Differentiating the expansion from (a) gives

$$V'=Kx-\frac32Kax^2+\frac76Ka^2x^3-\dots$$

Setting its average to zero and dividing by $K$,

$$\langle x\rangle=\frac32a\langle x^2\rangle-\frac76a^2\langle x^3\rangle+\dots$$

The second term looks as if it might compete with the first, so its size must be found. In a purely harmonic well $\langle x^3\rangle=0$ by symmetry. The cubic energy $-\frac12Kax^3$ changes the weight by the factor $1+Kax^3/(2k_BT)$ to first order. A Gaussian with variance $\sigma^2=k_BT/K$ has $\langle x^6\rangle=15\sigma^6$, so

$$\langle x^3\rangle\approx\frac{Ka}{2k_BT}\,15\left(\frac{k_BT}{K}\right)^3=\frac{15}{2}a\left(\frac{k_BT}{K}\right)^2.$$

Thus $a^2\langle x^3\rangle$ is of order $a^3(k_BT/K)^2$, while $a\langle x^2\rangle$ is of order $ak_BT/K$. Their ratio scales as $a^2k_BT/K=k_BT/(2D)$. With the coefficients included, the second term is $\left(\frac76\cdot\frac{15}{2}\right)\big/\frac32=\frac{35}{6}$ times this fraction of the first, about 4 percent at 300 K. The $x^4$ term of the force, proportional to $Ka^3x^4$, is equally small. Both belong to part (c).

Equipartition in the harmonic part of the well gives $\frac12K\langle x^2\rangle=\frac12k_BT$, hence $\langle x^2\rangle=k_BT/K$. Corrections to this are again of relative order $k_BT/D$. Therefore

$$\langle x\rangle\approx\frac{3a}{2}\,\frac{k_BT}{K}=\frac{3a}{2}\,\frac{k_BT}{2Da^2}=\frac{3k_BT}{4aD}.$$

With the numbers,

$$\langle x\rangle\approx\frac{3\times0.025852\ \mathrm{eV}}{4\times15\ \mathrm{nm^{-1}}\times2\ \mathrm{eV}}=\frac{0.077556}{120}\ \mathrm{nm}=6.46\times10^{-4}\ \mathrm{nm}=0.646\ \mathrm{pm}.$$

The thermal vibration itself is much larger. Its harmonic rms value is

$$\sigma=\sqrt{\frac{k_BT}{K}}=\sqrt{\frac{0.025852}{900}}\ \mathrm{nm}=5.36\ \mathrm{pm}.$$

The mean elongation is about one eighth of this. The ratio follows from $\langle x\rangle/\sigma=\frac32a\sigma=1.5\times15\times0.00536=0.12$: the mean is what remains after nearly balanced excursions to both sides have been averaged.

Two limits show what controls the result. If $a\to0$ at fixed $K$, the form $\langle x\rangle=3ak_BT/(2K)$ goes to zero: the well becomes harmonic, and heating widens the vibration without shifting its centre. If instead $a$ is increased at fixed $D$, the elongation falls as $1/a$. The asymmetry per unit length grows, but the stiffness grows as $a^2$ and wins.

### (c) The next term

Let $t=k_BT/D$ and $y=1-e^{-ax}$. Then $V/k_BT=y^2/t$. Since $e^{-ax}=1-y$,

$$ax=-\ln(1-y),\qquad dy=ae^{-ax}dx=a(1-y)\,dx,\qquad dx=\frac{dy}{a(1-y)}.$$

The factor $1/a$ cancels between numerator and denominator:

$$a\langle x\rangle=\frac{\displaystyle\int\frac{-\ln(1-y)}{1-y}\,e^{-y^2/t}\,dy}{\displaystyle\int\frac{1}{1-y}\,e^{-y^2/t}\,dy}.$$

For small $t$ the Gaussian confines $y$ to values near zero, where both factors can be expanded. Using $-\ln(1-y)=y+\frac{y^2}2+\frac{y^3}3+\frac{y^4}4+\dots$ and $\frac1{1-y}=1+y+y^2+y^3+\dots$, the coefficient of each power in the product is a running sum of $1,\frac12,\frac13,\frac14$:

$$\frac{-\ln(1-y)}{1-y}=y+\frac32y^2+\frac{11}{6}y^3+\frac{25}{12}y^4+\dots$$

Odd powers average to zero over the Gaussian. Its even moments are $\langle y^2\rangle_G=t/2$ and $\langle y^4\rangle_G=3t^2/4$, where the subscript marks the average with weight $e^{-y^2/t}$. The numerator, divided by the Gaussian norm, is

$$\frac32\cdot\frac t2+\frac{25}{12}\cdot\frac{3t^2}{4}=\frac34t+\frac{25}{16}t^2,$$

and the denominator is $1+t/2$ to the order needed. Multiplying the numerator by $1-t/2$,

$$a\langle x\rangle=\frac34t+\left(\frac{25}{16}-\frac38\right)t^2+\dots=\frac34t+\frac{19}{16}t^2+\dots$$

Taking out the first term,

$$\langle x\rangle=\frac{3k_BT}{4aD}\left[1+\frac{19}{12}\,\frac{k_BT}{D}+\dots\right].$$

The first term confirms (b) by a separate route. At 300 K, $t=0.012926$ and the correction is $\frac{19}{12}\times0.012926=0.0205$, so

$$\langle x\rangle\approx0.6463\times1.0205\ \mathrm{pm}=0.6595\ \mathrm{pm}.$$

Direct numerical integration over the intact bond gives 0.6600 pm, which is 2.1 percent above the leading value. The leading formula is adequate at 300 K.

At 900 K the leading formula triples to 1.94 pm, while the full average is 2.07 pm, about 7 percent higher. The next term, $\frac{19}{12}\times0.0388=0.061$, supplies most of this and gives 2.06 pm. The elongation thus grows slightly faster than linearly with temperature. The expansion loses its use as $k_BT/D$ grows, and the idea of an intact bond fails too, because the plateau weight $e^{-D/k_BT}$ is no longer negligible and the answer depends on the outer limit. This sets in early: at $k_BT=0.1D$, outer limits of 0.3 nm and 1 nm already give elongations about 8 percent apart.

### (d) A real bond beside the model

Consider first an isolated pair that rotates freely in three dimensions. At separation $r=r_0+x$ the relative position can lie anywhere on a sphere of area $4\pi r^2$, so the weight gains, up to a constant, the factor

$$(r_0+x)^2\approx r_0^2\left(1+\frac{2x}{r_0}\right).$$

To leading order the mean of $x$ then rises by $2\langle x^2\rangle/r_0$. For a rough bond length $r_0=0.28$ nm,

$$\frac{2k_BT}{Kr_0}=\frac{2\times0.025852}{900\times0.28}\ \mathrm{nm}=0.205\ \mathrm{pm}.$$

The full average gives 0.213 pm. This is nearly a third of the one-dimensional elongation, so the restriction to motion along the bond matters more than the next term of the Morse expansion.

The round parameters are illustrative and are not fitted to a Ge–Te bond. The shorter bonds in crystalline GeTe are roughly 0.28 nm long, and the leading elongation is 0.23 percent of that length. With one Ge and one Te atom the model bond has a vibrational quantum of 28.5 meV, whereas the lattice vibrations of crystalline GeTe reach only roughly 20 meV, so the chosen stiffness is on the high side. The comparison is, if anything, generous: in a chain of alternating Ge and Te atoms joined by equal springs $K$, each atom has two bonds, and the highest mode has $\omega^2=2K/\mu$, or 40 meV. If $K$ were halved at fixed $D$, $a$ would fall by $\sqrt2$ and the leading elongation would rise by 41 percent, to about 0.91 pm. The assumption that a real device breaks most plainly is that of an isolated bond. In the solid, neighbouring bonds and angular forces restrain each atom, and how much of the 0.2 pm survives depends on the form of the restraint. An energy that depends only on the bond angle factors out of the radial average, so the weight $r^2$ and the 0.2 pm remain unchanged. A sideways spring of energy $\frac12K_\perp\rho^2$, with $\rho$ the transverse displacement, confines the bond to a solid angle proportional to $1/r^2$, and this cancels the factor to leading order. The isolated pair cannot tell which case a lattice is closer to. In polar GeTe, heating also reduces the difference between short and long bonds in the average structure, which a single fixed Morse curve cannot describe. The value 0.65 pm therefore answers the stated one-bond problem and is not a prediction of the thermal expansion of GeTe.

## Variation 1: quantum motion

**Question.** Take the reduced mass of one Ge and one Te atom, $\mu=46.28$ u. Does quantum motion change the elongation at 300 K?

**Solution.** The frequency is $\omega=\sqrt{K/\mu}$, which gives $\hbar\omega=28.5$ meV. This exceeds $k_BT=25.9$ meV, so classical motion cannot be taken for granted.

In a bound stationary state the mean momentum is constant. Its rate of change is $-\langle V'\rangle$, so the mean force vanishes here as well, and to leading order $\langle x\rangle=\frac32a\langle x^2\rangle$ still holds. What changes is $\langle x^2\rangle$. A harmonic oscillator has the mean energy

$$\bar E=\hbar\omega\left(\frac12+\frac1{e^{\hbar\omega/k_BT}-1}\right)=\frac{\hbar\omega}2\coth z,\qquad z=\frac{\hbar\omega}{2k_BT}.$$

Half of it is potential energy, $\frac12K\langle x^2\rangle=\frac12\bar E$, so $\langle x^2\rangle=\bar E/K$. Thus $k_BT$ is replaced by $\bar E$ in the classical result:

$$\langle x\rangle\approx\frac{3\bar E}{4aD}=\frac{3k_BT}{4aD}\,z\coth z.$$

For $z\to0$ the factor $z\coth z$ tends to 1 and the classical result returns. Here $z=0.551$ and the factor is 1.099, so the leading elongation is $0.6463\times1.0994=0.711$ pm. Numerical diagonalization of the Morse Hamiltonian gives 0.725 pm, about 10 percent above the full classical value of 0.660 pm.

At $T=0$ the mean energy is $\hbar\omega/2$, and an elongation remains:

$$\langle x\rangle_0\approx\frac{3\hbar\omega}{8aD}=\frac{3\times0.02851}{8\times15\times2}\ \mathrm{nm}=0.356\ \mathrm{pm}.$$

Diagonalization gives 0.357 pm. The growth between 0 and 300 K is therefore $0.725-0.357=0.367$ pm (from the unrounded values), little more than half of the classical 0.660 pm. The two questions need to be kept apart. Measured from the energy minimum, the classical answer is about 9 percent too small relative to the quantum one; as an expansion from absolute zero, it is much too large, because the classical elongation starts from zero while the quantum one starts from 0.357 pm.

## Variation 2: a field on a polar bond

**Question.** The two atoms respond to a field as opposite effective charges $\pm Z^*e$, with a rough $Z^*=5$. A field $E=0.5$ MV/cm along the bond pulls them apart. How much does it add to the classical elongation at 300 K?

**Solution.** The energy becomes $V(x)-Fx$ with $F=Z^*eE$. Since $0.5$ MV/cm is $0.05$ V/nm,

$$F=5\times0.05=0.25\ \mathrm{eV/nm}.$$

The boundary argument of (b), applied to the tilted energy of the intact bond, gives $\langle V'\rangle=F$: the mean restoring force balances the pull. To leading order in both the field and the temperature, the extra elongation is

$$\frac FK=\frac{0.25}{900}\ \mathrm{nm}=0.278\ \mathrm{pm}.$$

The full average, with an outer limit of 1 nm, gives 0.290 pm, or 4.4 percent more. Most of the excess can be traced. Differentiating the Boltzmann average with respect to $F$ gives, at $F=0$,

$$\frac{d\langle x\rangle}{dF}=\frac{\langle x^2\rangle-\langle x\rangle^2}{k_BT}.$$

The full Morse rms displacement is 5.499 pm and the mean is 0.660 pm, so the variance is $5.499^2-0.660^2=29.8\ \mathrm{pm^2}$, compared with $5.360^2=28.7\ \mathrm{pm^2}$ in the harmonic well. The linear response is larger in the same proportion, which raises 0.278 pm to 0.288 pm. Thermal motion in the asymmetric well has made the bond slightly softer.

Reversing the field reverses the leading shift, and the bond contracts. Within this model the field effect is over 40 percent of the thermal elongation, but the inputs do not all suit the same state of the material. Effective charges of this size belong to the crystalline state, while a steady field of this strength can be held only in the poorly conducting amorphous state. Crystalline GeTe is heavily p-type, and at a conductivity of order $10^3$ S/cm the field would drive about $5\times10^8\ \mathrm{A/cm^2}$. In a crystal, moreover, the field displaces whole sublattices against the stiffness of the lattice, not one bond against its own $K$. Since the shift is $F/K$, a smaller effective charge would reduce it and a softer restoring force would increase it. The 0.28 pm is therefore an answer for the model bond, not an estimate for a device.

The values used here are listed in the numerical output below.

## Table of computed values

```
Morse depth D: 2.0 eV
inverse width a: 15.0 1/nm
temperature: 300 K
thermal energy kT: 0.025852 eV
ratio kT/D: 0.012926
stiffness K: 900.0 eV/nm^2
stiffness K, converted: 144.2 N/m
harmonic rms displacement: 5.360 pm
rms displacement, full Morse: 5.499 pm
leading classical elongation: 0.6463 pm
leading classical elongation, converted: 6.4630e-04 nm
elongation with next term: 0.6595 pm
full classical elongation: 0.6600 pm
full over leading, excess: 2.13 percent
plateau weight exp(-D/kT): 2.52e-34
full elongation, outer limit 0.3 nm: 0.6600 pm
rough bond length: 0.28 nm
leading elongation / length: 0.231 percent
Ge mass: 72.63 u
Te mass: 127.60 u
reduced mass: 46.28 u
vibrational quantum: 28.51 meV
z = quantum/(2 kT): 0.5514
quantum factor z coth z: 1.0994
leading quantum elongation, 300 K: 0.7105 pm
diagonalized elongation, 300 K: 0.7247 pm
leading zero-point elongation: 0.3564 pm
diagonalized zero-point elongation: 0.3573 pm
quantum growth from 0 to 300 K: 0.3674 pm
free-rotation extra, formula: 0.2052 pm
free-rotation extra, full average: 0.2128 pm
rough field: 0.5 MV/cm
field in bond units: 0.050 V/nm
rough effective charge: 5.0 e
field pull: 0.250 eV/nm
field extra, formula: 0.2778 pm
field extra, full average: 0.2901 pm
hot temperature: 900 K
leading classical elongation, hot: 1.9389 pm
full classical elongation, hot: 2.0739 pm
```
